# Tracing Reactive-Sputtering Hysteresis by Partial Pressure in the Berg Model: a program that tests the result

```python
"""
Reactive sputtering (Berg model), parameterised by reactive partial pressure.
Result under test: pressure P gives target coverage, film coverage and supplied
flow in closed form; the flow curve has zero or two folds, which are the positive
roots of one sextic; a state is stable at constant flow exactly if dQ/dP > 0.
Symbols: u = P/P0 (target half covered at u=1), r = metal/compound yield ratio,
g = collector/target sticking-area ratio, s = pump speed / target sink speed,
q = flow / flow unit, b = reactive atoms per metal atom in the compound.
Yields count metal atoms per ion. All dictionary entries are in SI units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

kB = const.k
SCCM = const.atm * 1e-6 / (kB * 273.15) / 60.0   # molecules per second
MTORR = const.torr * 1e-3

base = dict(At=0.01, Ac=0.2, j=100.0 / const.e, Ym=0.5, Yc=0.03,
            at=1.0, ac=1.0, b=2.0, S=0.1, T=300.0,
            m=32.0 * const.atomic_mass, V=0.03, sites=1e19)


def impingement(P, p):
    return P / np.sqrt(2 * np.pi * p['m'] * kB * p['T'])


def time_rates(P, tt, tc, flow, p):
    """Time derivatives straight from the particle balances."""
    F = impingement(P, p)
    dP = kB * p['T'] / p['V'] * (flow - p['at'] * F * (1 - tt) * p['At']
         - p['ac'] * F * (1 - tc) * p['Ac'] - p['S'] * P / (kB * p['T']))
    dtt = (2 * p['at'] * F * (1 - tt) / p['b']
           - p['j'] * p['Yc'] * tt) / p['sites']
    dtc = (2 * p['ac'] * F * (1 - tc) / p['b'] + p['At'] / p['Ac'] * p['j']
           * (p['Yc'] * tt * (1 - tc) - p['Ym'] * (1 - tt) * tc)) / p['sites']
    return np.array([dP, dtt, dtc])


def direct_state(P, p):
    """Coverages and supplied flow evaluated directly from pressure."""
    F = impingement(P, p)
    tt = 2 * p['at'] * F / (2 * p['at'] * F + p['b'] * p['j'] * p['Yc'])
    C = p['j'] * p['At'] * p['Yc'] * tt
    M = p['j'] * p['At'] * p['Ym'] * (1 - tt)
    G = 2 * p['ac'] * F * p['Ac'] / p['b']
    tc = (G + C) / (G + C + M)
    return tt, tc, p['b'] / 2 * tc * (C + M) + p['S'] * P / (kB * p['T'])


def groups(p):
    g = p['ac'] * p['Ac'] / (p['at'] * p['At'])
    r = p['Ym'] / p['Yc']
    sink = p['at'] * p['At'] * np.sqrt(kB * p['T'] / (2 * np.pi * p['m']))
    P0 = p['b'] * p['j'] * p['Yc'] / (2 * p['at']) / impingement(1.0, p)
    return g, r, p['S'] / sink, P0, p['b'] / 2 * p['j'] * p['At'] * p['Yc'], sink


def denominator(g, r):
    return [g, 1 + 2 * g, r + 1 + g, r]


def getter_slope_numerator(g, r):
    return [-g**2 * (r - 1), -2 * g * (g * (r - 1) - 1),
            1 + g * (r**2 + 2 * r + 2 - g * (r - 1)),
            2 * r * (g * (r - 1) + 1 + 2 * g), r**2 * (1 + g)]


def fold_polynomial(g, r, s):
    D = denominator(g, r)
    return np.polyadd(s * np.polymul(D, D), getter_slope_numerator(g, r))


def positive_roots(poly):
    z = np.roots(poly)
    keep = (np.abs(z.imag) < 1e-9 * np.abs(z)) & (z.real > 0)
    return np.sort(z[keep].real)


def roots_at_flow(q, g, r, s):
    D = np.array(denominator(g, r))
    N = np.array([g, 1 + g + g * r, r * (1 + g), 0.0])
    return positive_roots(np.polyadd(np.polymul([s, 0.0], D), N - q * D))


def extrema(curve):
    """Locate turning points by scanning and minimising, without the sextic."""
    x = np.linspace(-7, 9, 6000)
    y = curve(np.exp(x))
    d = np.sign(np.diff(y))
    found = []
    for i in np.where(d[1:] != d[:-1])[0]:
        sign = -1 if d[i] > 0 else 1
        res = minimize_scalar(lambda z: sign * curve(np.exp(z)),
                              bounds=(x[i], x[i + 2]), method='bounded',
                              options={'xatol': 1e-10})
        found.append((np.exp(res.x), float(curve(np.exp(res.x)))))
    return found


# Symbolic elimination from the balances, compared with the fold polynomial.
us, gs, rs, ss, ts, cs = sp.symbols('u g r s t c', positive=True)
t_sol = sp.solve(sp.Eq(us * (1 - ts), ts), ts)[0]
c_sol = sp.solve(sp.Eq((gs * us + t_sol) * (1 - cs),
                       rs * (1 - t_sol) * cs), cs)[0]
q_sym = us * (1 - t_sol) + gs * us * (1 - c_sol) + ss * us
D_sym = sum(a * us**k for k, a in enumerate(reversed(denominator(gs, rs))))
W_sym = sum(a * us**k for k, a in
            enumerate(reversed(getter_slope_numerator(gs, rs))))
assert sp.simplify(sp.diff(q_sym, us) - ss - W_sym / D_sym**2) == 0

# Closed-form states must make every original balance vanish.
rng = np.random.default_rng(4)
for _ in range(80):
    p = dict(base)
    for name in ('At', 'Ac', 'j', 'Ym', 'Yc', 'S'):
        p[name] *= np.exp(rng.uniform(-1, 1))
    p['at'], p['ac'] = rng.uniform(0.1, 1, 2)
    p['b'] = rng.choice([1.0, 1.5, 2.0])
    P = groups(p)[3] * 10**rng.uniform(-2, 2)
    tt, tc, flow = direct_state(P, p)
    scale = np.array([flow * kB * p['T'] / p['V'],
                      p['j'] * p['Yc'] / p['sites'],
                      p['j'] * p['Yc'] * p['At'] / p['Ac'] / p['sites']])
    assert np.max(np.abs(time_rates(P, tt, tc, flow, p) / scale)) < 1e-9

# Fold count: sampled three-sink flow against polynomial roots.
grid = np.logspace(-6, 6, 6000)
counts = []
for _ in range(400):
    g, r, s = 10**rng.uniform([-2, -0.7, -3], [2.5, 2.5, 1])
    metal_t = 1 / (1 + grid)
    metal_c = r * metal_t / (g * grid + grid * metal_t + r * metal_t)
    q = grid * metal_t + g * grid * metal_c + s * grid
    signs = np.sign(np.diff(q))
    n = np.count_nonzero(signs[1:] != signs[:-1])
    z = positive_roots(fold_polynomial(g, r, s))
    assert n in (0, 2)
    assert n == len(z) or (len(z) == 2 and z[1] / z[0] < 1.02)
    assert r > 1 or n == 0
    counts.append(n)
assert counts.count(0) > 30 and counts.count(2) > 30
for _ in range(5000):
    g, r, s = 10**rng.uniform([-3, -1, -5], [5, 3, 3])
    signs = np.sign(fold_polynomial(g, r, s))
    signs = signs[signs != 0]
    assert np.count_nonzero(signs[1:] != signs[:-1]) <= (2 if r > 1 else 0)

# Example folds, checked by direct extremisation of the dimensional flow.
g, r, s, P0, Q0, sink = groups(base)
folds = positive_roots(fold_polynomial(g, r, s))
assert len(folds) == 2
fold_P = folds * P0
fold_Q = np.array([direct_state(P, base)[2] for P in fold_P])
scan = extrema(lambda u: direct_state(u * P0, base)[2] / Q0)
assert len(scan) == 2
assert np.allclose([a[0] for a in scan], folds, rtol=1e-5)
assert np.allclose([a[1] for a in scan], fold_Q / Q0, rtol=1e-9)

# Doubling ion flux must double both fold pressures and fold flows.
double = dict(base, j=2 * base['j'])
scan2 = extrema(lambda u: direct_state(u * P0, double)[2] / Q0)
assert np.allclose(np.array(scan2), 2 * np.array(scan), rtol=1e-5)

# Critical pumping speed and disappearance of the folds.
def getter_slope(u):
    return (np.polyval(getter_slope_numerator(g, r), u)
            / np.polyval(denominator(g, r), u)**2)
x = np.linspace(-6, 6, 4000)
i = np.argmin(getter_slope(np.exp(x)))
steepest = minimize_scalar(lambda z: getter_slope(np.exp(z)),
                           bounds=(x[i - 1], x[i + 1]), method='bounded',
                           options={'xatol': 1e-10})
s_crit = -steepest.fun
S_crit = s_crit * sink
for factor, expected in ((0.98, 2), (1.02, 0)):
    p = dict(base, S=factor * S_crit)
    assert len(extrema(lambda u: direct_state(u * P0, p)[2] / Q0)) == expected


def scaled_rates(y, flow):
    d = time_rates(y[0] * P0, y[1], y[2], flow, base)
    return np.array([d[0] / P0, d[1], d[2]])


def jacobian(P):
    tt, tc, flow = direct_state(P, base)
    y = np.array([P / P0, tt, tc])
    J = np.empty((3, 3))
    for k in range(3):
        step = np.zeros(3)
        step[k] = 1e-4
        J[:, k] = (scaled_rates(y + step, flow)
                   - scaled_rates(y - step, flow)) / 2e-4
    return J


# Stability from eigenvalues must follow the numerical slope of the flow curve.
for u in np.logspace(-1.5, 2, 71):
    P = u * P0
    slope = direct_state(P * 1.00001, base)[2] - direct_state(P * 0.99999, base)[2]
    J = jacobian(P)
    assert np.min(J - np.diag(np.diag(J))) > -1e-8
    assert (np.max(np.linalg.eigvals(J).real) < 0) == (slope > 0)

# Time evolution from clean and oxidised starts brackets both jumps.
for start, fold, factor in (('clean', 0, 0.99), ('clean', 0, 1.01),
                            ('oxidised', 1, 1.01), ('oxidised', 1, 0.99)):
    flow = factor * fold_Q[fold]
    y0 = ([0.0, 0.0, 0.0] if start == 'clean' else
          [2 * flow * kB * base['T'] / base['S'] / P0, 1.0, 1.0])
    run = solve_ivp(lambda t, y: scaled_rates(y, flow), (0, 600), y0,
                    method='LSODA', rtol=1e-8, atol=1e-10)
    assert run.success
    possible = roots_at_flow(flow / Q0, g, r, s)
    inside = (factor < 1) if fold == 0 else (factor > 1)
    assert len(possible) == (3 if inside else 1)
    target = possible[0] if start == 'clean' else possible[-1]
    assert abs(run.y[0, -1] / target - 1) < 1e-4
    if start == 'clean':
        assert (run.y[0, -1] < folds[0]) == inside
    else:
        assert (run.y[0, -1] > folds[1]) == inside

# Working state with 95 percent compound in the film.
film_goal = 0.95
work_u = positive_roots([g, 1 + g, -r * film_goal / (1 - film_goal)])[0]
work_P = work_u * P0
work_t, work_c, work_Q = direct_state(work_P, base)
assert abs(work_c - film_goal) < 1e-12 and folds[0] < work_u < folds[1]
same_flow = roots_at_flow(work_Q / Q0, g, r, s)
assert len(same_flow) == 3 and abs(same_flow[1] / work_u - 1) < 1e-8
growth = np.max(np.linalg.eigvals(jacobian(work_P)).real)
assert growth > 0


def relative_rate(u):
    tt = direct_state(u * P0, base)[0]
    return (base['Yc'] * tt + base['Ym'] * (1 - tt)) / base['Ym']


def extended_flow(u, implant=0.0, yield_rise=0.0, shares=(1.0,)):
    """Flow with subsurface uptake, coverage-dependent yields or uneven film flux."""
    supply = u * (1 + implant)
    tt = 2 * supply / (1 + u + np.sqrt((1 + u)**2 + 4 * yield_rise * supply))
    tt = np.minimum(tt, 1.0)
    C = (1 + yield_rise * tt) * tt
    M = (1 + yield_rise * tt) * r * (1 - tt)
    total = s * u
    for share in shares:
        G = g * u / len(shares)
        total = total + share * (C + M) * (G + share * C) / (G + share * (C + M))
    return total


P_argon = 0.5
implant = 2 * P0 / (base['b'] * base['Yc'] * P_argon)
yield_rise = 0.20
shares = (0.8, 0.2)
electron_yield = 0.10
assert np.allclose(extended_flow(folds), fold_Q / Q0, rtol=1e-11)
changes = []
for options in (dict(implant=implant), dict(yield_rise=yield_rise),
                dict(shares=shares)):
    e = extrema(lambda u: extended_flow(u, **options))
    assert len(e) == 2
    changes.append([100 * (e[k][1] * Q0 / fold_Q[k] - 1) for k in range(2)])
less = dict(base, j=base['j'] / (1 + electron_yield))
e = extrema(lambda u: direct_state(u * P0, less)[2] / Q0)
changes.append([100 * (e[k][1] * Q0 / fold_Q[k] - 1) for k in range(2)])
captured = [(fold_Q[k] - base['S'] * fold_P[k] / (kB * base['T']))
            / (impingement(fold_P[k], base) * (base['At'] + base['Ac']))
            for k in range(2)]

print('Ti in Ar/O2, rough typical inputs')
print(f"target, collector area: {base['At']*1e4:.0f}, {base['Ac']*1e4:.0f} cm2")
print(f"ion current density: {base['j']*const.e/10:.1f} mA/cm2")
print(f"yields metal, compound: {base['Ym']:.2f}, {base['Yc']:.2f} atoms/ion")
print(f"sticking target, film: {base['at']:.1f}, {base['ac']:.1f}")
print(f"O atoms per Ti atom b: {base['b']:.0f}")
print(f"pump speed: {base['S']*1e3:.0f} L/s; gas temperature: {base['T']:.0f} K")
print(f"chamber volume: {base['V']*1e3:.0f} L")
print(f"surface metal sites: {base['sites']*1e-4:.1e} cm^-2")
print(f"g, r, s: {g:.3f}, {r:.3f}, {s:.5f}")
print(f"pressure unit P0: {P0*1e3:.4f} mPa")
print(f"flow unit: {Q0/SCCM:.4f} sccm")
print(f"target sink speed: {sink*1e3:.1f} L/s")
for name, u in (('low-pressure point', 0.3), ('upper-flow fold', folds[0]),
                ('working point', work_u), ('lower-flow fold', folds[1]),
                ('high-pressure point', 40.0)):
    tt, tc, flow = direct_state(u * P0, base)
    print(f'{name}: u={u:.4f}, P={u*P0*1e3:.4f} mPa')
    print(f'  target={tt:.4f}, film={tc:.4f}, Q={flow/SCCM:.4f} sccm')
    print(f'  metal deposition / clean-target value: {relative_rate(u):.4f}')
print('fold pressures: ' + ', '.join(f'{P/MTORR:.5f}' for P in fold_P) + ' mTorr')
print(f'hysteresis flow width: {(fold_Q[0]-fold_Q[1])/SCCM:.4f} sccm')
print(f'critical s: {s_crit:.4f}; critical pump speed: {S_crit*1e3:.1f} L/s')
print('pressures at working flow: '
      + ', '.join(f'{u*P0*1e3:.4f}' for u in same_flow) + ' mPa')
print(f'poisoned film fraction at that flow: '
      f'{direct_state(same_flow[2]*P0, base)[1]:.4f}')
print(f'rate gain over poisoned state: '
      f'{relative_rate(work_u)/relative_rate(same_flow[2]):.3f}')
print(f'instability growth at working point: {growth:.4f} s^-1')
print(f'instability e-fold time: {1/growth:.4f} s')
print('Neglected effects: upper, lower fold-flow change')
print(f'assumed argon pressure: {P_argon:.2f} Pa')
print(f'implantation / surface-supply coefficient: {implant:.4f}')
print(f'O2-ion implantation, if retained at any coverage: {changes[0][0]:+.2f}, {changes[0][1]:+.2f} %')
print(f'yield rise at full target coverage: {100*yield_rise:.0f} %')
print(f'voltage-yield effect: {changes[1][0]:+.2f}, {changes[1][1]:+.2f} %')
print(f'film flux shares on equal halves: {shares[0]:.1f}, {shares[1]:.1f}')
print(f'uneven deposition: {changes[2][0]:+.2f}, {changes[2][1]:+.2f} %')
print(f'assumed electrons emitted per ion: {electron_yield:.2f}')
print(f'electron current: {changes[3][0]:+.2f}, {changes[3][1]:+.2f} %')
print(f'captured wall-impact fraction at folds: '
      f'{captured[0]:.4f}, {captured[1]:.4f}')
print('all assertions hold')
```

Printed output:

```
Ti in Ar/O2, rough typical inputs
target, collector area: 100, 2000 cm2
ion current density: 10.0 mA/cm2
yields metal, compound: 0.50, 0.03 atoms/ion
sticking target, film: 1.0, 1.0
O atoms per Ti atom b: 2
pump speed: 100 L/s; gas temperature: 300 K
chamber volume: 30 L
surface metal sites: 1.0e+15 cm^-2
g, r, s: 20.000, 16.667, 0.08978
pressure unit P0: 0.6963 mPa
flow unit: 0.4181 sccm
target sink speed: 1113.8 L/s
low-pressure point: u=0.3000, P=0.2089 mPa
  target=0.2308, film=0.3271, Q=1.7961 sccm
  metal deposition / clean-target value: 0.7831
upper-flow fold: u=1.0016, P=0.6974 mPa
  target=0.5004, film=0.7115, Q=2.6637 sccm
  metal deposition / clean-target value: 0.5296
working point: u=3.4886, P=2.4291 mPa
  target=0.7772, film=0.9500, Q=1.9147 sccm
  metal deposition / clean-target value: 0.2694
lower-flow fold: u=12.0423, P=8.3852 mPa
  target=0.9233, film=0.9947, Q=1.3677 sccm
  metal deposition / clean-target value: 0.1321
high-pressure point: u=40.0000, P=27.8524 mPa
  target=0.9756, film=0.9995, Q=2.0793 sccm
  metal deposition / clean-target value: 0.0829
fold pressures: 0.00523, 0.06289 mTorr
hysteresis flow width: 1.2960 sccm
critical s: 1.0006; critical pump speed: 1114.4 L/s
pressures at working flow: 0.2327, 2.4291, 24.3926 mPa
poisoned film fraction at that flow: 0.9993
rate gain over poisoned state: 3.130
instability growth at working point: 1.8547 s^-1
instability e-fold time: 0.5392 s
Neglected effects: upper, lower fold-flow change
assumed argon pressure: 0.50 Pa
implantation / surface-supply coefficient: 0.0464
O2-ion implantation, if retained at any coverage: -2.61, -20.32 %
yield rise at full target coverage: 20 %
voltage-yield effect: +10.21, +18.45 %
film flux shares on equal halves: 0.8, 0.2
uneven deposition: -6.92, -0.13 %
assumed electrons emitted per ion: 0.10
electron current: -9.09, -9.09 %
captured wall-impact fraction at folds: 0.2986, 0.0087
all assertions hold
```
